# Why a Spin Mismatch Blocks Sequential Tunnelling through a Quantum Dot

Q. I sweep the gate of a small dot array and one Coulomb-blockade peak is nearly missing. The charging energies say that three and four electrons are degenerate there, and the leads are well coupled. What could stop the electrons?

A. Look at the spins of the two ground states. At lowest order in tunnelling, one electron enters or leaves at a time. The coupling that lets it in is $v\sum_{k\sigma}d^\dagger_\sigma c_{k\sigma}$, where $c_{k\sigma}$ removes a lead electron and $d^\dagger_\sigma$ creates one in the dot orbital touching the lead. For dot states $i$ with $N$ electrons and $j$ with $N+1$, Fermi's golden rule gives

$$\Gamma_{i\to j}=\frac{2\pi}{\hbar}\sum_{k\sigma}|v|^2 f(\epsilon_k)\,|\langle j|d^\dagger_\sigma|i\rangle|^2\,\delta(E_j-E_i-\epsilon_k)=\gamma f_{ij}w_{ij}.$$

Here $\gamma=2\pi|v|^2\rho/\hbar$, with $\rho$ a constant lead density of states per spin. The factor $f_{ij}$ is the Fermi function at energy $E_j-E_i$, and $w_{ij}=\sum_\sigma|\langle j|d^\dagger_\sigma|i\rangle|^2$. Energy conservation and an open lead are not enough: the many-body overlap must also be nonzero.

Q. A lead electron has spin up or down. Suppose the three-electron state has $S=3/2$, $M=1/2$ and the four-electron state is a singlet. A down electron gives $M'=0$. Why is that not allowed?

A. The $z$ component does balance, but the total spin does not. Write the quartet state as $|3/2,1/2\rangle\propto S_-|3/2,3/2\rangle$, with $S_-=\sum_i d^\dagger_{i\downarrow}d_{i\uparrow}$. This operator commutes with $d^\dagger_\downarrow$, because $d_{i\uparrow}$ and $d^\dagger_\downarrow$ anticommute to zero. Therefore

$$\langle 0,0|d^\dagger_\downarrow S_-|3/2,3/2\rangle=\langle 0,0|S_-d^\dagger_\downarrow|3/2,3/2\rangle=0,$$

since $S_+$ annihilates a singlet, and so $\langle0,0|S_-=0$. Exchanging up and down gives the same result for $M=-1/2$ and an up electron. For $M=\pm3/2$, even the $z$ component fails to balance.

Q. Does this hold for any pair of spins, or is the singlet special?

A. It is general, provided the dot states have definite total spin. Start from $S^a=\tfrac12\sum_{i\tau\nu}d^\dagger_{i\tau}\sigma^a_{\tau\nu}d_{i\nu}$, in units of $\hbar$. Since $[d^\dagger_{i\tau}d_{i\nu},d^\dagger_{i\sigma}]=d^\dagger_{i\tau}\delta_{\nu\sigma}$,

$$[S^a,d^\dagger_\sigma]=\tfrac12\sum_\tau d^\dagger_\tau\sigma^a_{\tau\sigma}.$$

Move both factors of $S^2=\sum_aS^aS^a$ through $d^\dagger_\sigma$. Each of the two single commutators gives half of the last term below. The double commutator gives $\tfrac14\sum_a\sigma^a\sigma^a=\tfrac34$:

$$S^2d^\dagger_\sigma=d^\dagger_\sigma\left(S^2+\tfrac34\right)+\sum_{a\tau}d^\dagger_\tau\sigma^a_{\tau\sigma}S^a.$$

Now take a pair of spin-$S$ dot states $\chi=(\psi_\uparrow,\psi_\downarrow)$ and define $A\chi=\sum_\sigma d^\dagger_\sigma\psi_\sigma$. The identity becomes

$$S^2A\chi=A\left(S^2+\tfrac34+K\right)\chi,\qquad K=\sum_a\sigma^aS^a.$$

To find the eigenvalues of $K$, square it using $\sigma^a\sigma^b=\delta_{ab}+i\sum_c\epsilon_{abc}\sigma^c$ and $\sum_{ab}\epsilon_{abc}S^aS^b=iS^c$:

$$K^2=S^2+i\sum_c\sigma^c(iS^c)=S^2-K.$$

With $S^2=S(S+1)$ this reads $(K-S)(K+S+1)=0$. Thus $K$ is $S$ or $-(S+1)$, and after the electron is added $S^2$ can take the values

$$S(S+1)+\tfrac34+S=(S+\tfrac12)(S+\tfrac32),$$
$$S(S+1)+\tfrac34-(S+1)=(S-\tfrac12)(S+\tfrac12).$$

These belong to $S'=S+\tfrac12$ and $S'=S-\tfrac12$; for $S=0$ only the first occurs. States with different eigenvalues of the Hermitian operator $S^2$ are orthogonal, so every other overlap vanishes. Removing an electron uses the complex-conjugate overlap and is blocked as well.

Polarizing the leads does not help, because the overlap vanishes for each $\sigma$ separately. The converse is not true: a spin difference of one half permits the step, but the orbital part of the overlap may still vanish.

Q. Can you show me a dot where successive ground states really differ by $3/2$?

A. Take four gate-defined GaAs dots in a square, modelled as a Hubbard ring with one orbital per dot. I use on-site repulsion $U=3$ meV, hoppings of 105 and 95 µeV along the two directions, and site energies of 0, 2, 1 and −1 µeV. The unequal values remove the rotation and mirror symmetries of the square, which might otherwise cause zeros of their own.

Diagonalization gives ground-state spins $0,\tfrac12,0,\tfrac32,0,\tfrac32,0,\tfrac12,0$ for zero to eight electrons. The four steps from two to six electrons are therefore blocked, so this model has four weak peaks in a row, not one as in your sweep. A single blocked step needs a different sequence of spins, such as $1,\tfrac32,0,\tfrac12$ for two to five electrons.

The reason for $S=3/2$ at three electrons is clearest for equal hopping $t$ and infinite $U$. One hole then moves among three spins, and a full circuit permutes the spins cyclically. For $S=3/2$ the permutation gives a factor 1, so the hole has lowest energy $-2t$. For $S=1/2$ the factors are $e^{\pm2\pi i/3}$. Spread over four hops, this is a phase $\pi/6$ per hop, and the lowest energy is $-2t\cos(\pi/6)=-\sqrt3\,t$. Aligned spins win by $0.27t$, or 27 µeV for $t=100$ µeV. Finite $U$ adds exchange, which favours low spin. In the ring above the advantage is down to 8.5 µeV at $U=3$ meV, and it changes sign at $U=2.04$ meV.

Q. What do the overlaps look like for the step from three to four?

A. Define $W$ as $w_{ij}$ summed over the final multiplet and averaged over the initial one. Between the ground multiplets, $W$ is about $2\times10^{-29}$, which is zero to rounding. These ground states were found from the Hamiltonian at fixed $N$, without imposing a total spin.

The zero is a cancellation. For $M=1/2$ plus a down electron, the absolute values of the configuration-by-configuration terms add up to 0.36, while the signed sum is about $5\times10^{-15}$. Starting instead from the lowest $S=1/2$ state, the same operator gives an overlap of magnitude 0.298 with the same singlet.

The quartet can also reach the excited four-electron triplet. The $M$ dependence of such a step, $S\to S'=S-\tfrac12$, follows from $[S_+,d^\dagger_\uparrow]=0$. Let $a_M=\langle S',M+\tfrac12|d^\dagger_\uparrow|S,M\rangle$. Taking the matrix element of $S_+d^\dagger_\uparrow=d^\dagger_\uparrow S_+$ between $|S,M\rangle$ and $\langle S',M+\tfrac32|$ gives

$$\sqrt{(S-M-1)(S+M+1)}\;a_M=\sqrt{(S-M)(S+M+1)}\;a_{M+1}.$$

Hence $|a_M|^2\propto S-M$. Exchanging up and down turns this into $S+M$ for a down electron, with the same constant. For $S=3/2$ and an up electron, the ratios should be $0:1:2:3$ as $M$ falls from $3/2$ to $-3/2$. The computed squared overlaps are 0, 0.0268, 0.0537 and 0.0805.

Q. My peak is weak, but it is not zero. Does that contradict the rule?

A. No. The rule forbids the direct step between ground multiplets, while excited states can still carry current. To size this, let both leads touch the same dot with equal $\gamma$, and shift their chemical potentials by $\pm eV/2$. The populations $P_i$ depend on $f_L+f_R$, which has no term linear in $V$, so they stay thermal to that order. The current from the left lead is

$$I=e\gamma\sum_{ij}w_{ij}\left[P_if_L-P_j(1-f_L)\right],\qquad f_L\simeq f_{ij}+\frac{eV}{2k_BT}f_{ij}(1-f_{ij}).$$

At $V=0$ detailed balance, $P_if_{ij}=P_j(1-f_{ij})$, cancels the bracket. The linear term contains

$$(P_i+P_j)f_{ij}(1-f_{ij})=P_if_{ij}(1-f_{ij})+P_if_{ij}^2=P_if_{ij},$$

and therefore

$$G=\frac{e^2\gamma}{2k_BT}\sum_{ij}P_if_{ij}w_{ij}.$$

This requires $\hbar\gamma\ll k_BT$. At 20 mK, $k_BT=1.72$ µeV; I take $\gamma=10^7$ s$^{-1}$, so $\hbar\gamma=0.0066$ µeV. In units of $e^2/h$ the prefactor is $h\gamma/2k_BT=0.0120$.

At the degeneracy of the two ground multiplets, their five states each have probability close to $1/5$. Two paths can be estimated by hand:

- The lowest three-electron doublet lies 8.49 µeV up and can reach the singlet. Its two states contribute $2\times\tfrac15e^{-8.49/1.72}\times0.298^2\approx2.6\times10^{-4}$ to the sum.
- The four-electron triplet lies 13.1 µeV up and can be reached from the quartet. The four initial states contribute $4\times\tfrac15e^{-13.1/1.72}\times0.0805\approx3\times10^{-5}$.

Together they give $G\approx3.5\times10^{-6}\,e^2/h$. The full sum, which includes the other excited states, gives $4.4\times10^{-6}\,e^2/h$. A master equation solved at a bias of $0.02\,k_BT/e$ agrees with the formula to better than 0.1%.

Q. How would I distinguish this from a peak that is weak for orbital reasons?

A. Temperature helps to show whether excited states carry the current, but it does not by itself tell you why the direct step is weak. In the model, the slope of $\ln(TG)$ against $1/T$ between 8 and 10 mK gives an activation energy of 8.6 µeV, close to the smaller spin gap. In a real dot, leakage through nuclear fields, discussed below, would be comparable or larger at these temperatures. Look instead above 20 mK, where the computed blocked peak rises from $4.4\times10^{-6}\,e^2/h$ at 20 mK to $1.2\times10^{-4}\,e^2/h$ at 100 mK. With the tunnel rate chosen here, a bias of $k_BT/e$ would drive only about 0.3 fA at 20 mK and 40 fA at 100 mK, so the colder peak would be lost in the noise of an ordinary current measurement. A direct step with a small but nonzero orbital overlap leaves $TG$ at degeneracy nearly constant only while that step dominates. If the overlap is very small, excited states make this peak rise on warming too.

To identify the spins, follow the charge transition with a charge sensor in an in-plane field. Use the slope of the transition energy against field, not the total shift from zero field, which also contains a thermal offset from the spin degeneracy. Once the Zeeman splitting is several times $k_BT$, and well before the triplet replaces the four-electron singlet (about 0.5 T here), the slope is close to $\tfrac32|g|\mu_B$ for a quartet but $\tfrac12|g|\mu_B$ for a doublet. In the model at 20 mK and 0.3 T, it is $1.45|g|\mu_B$ for the quartet at $U=3$ meV and $0.49|g|\mu_B$ for the doublet found at $U=1$ meV.

For comparison, lower $U$ to 1 meV while keeping the hoppings, site energies, $\gamma$ and temperature fixed. The three-electron spin becomes $1/2$, the direct strength becomes $W=0.11$, and the peak at 20 mK is $4.6\times10^{-4}\,e^2/h$, about 106 times the blocked one. At 100 mK this control peak is no longer resolved: it merges with the two-to-three peak, only 26 µeV away, and the 100 mK control value in the output lies on the flank of that neighbour. Compared at the two degeneracy points, the ratio is only about 1.3. Changing $U$ also changes the excited levels and orbital weights, so these ratios are not due to spin alone.

Q. Would a magnetic field or the nuclei lift the blockade?

A. A magnetic field can, by changing the ground states. Its uniform Zeeman term commutes with $S^2$, so it cannot mix total spins: with only this term included at 20 mT, $W$ remains zero to rounding. But a field perpendicular to the array also threads flux through the ring and changes the phases of the hopping. For a square of side 150 nm, including these phases makes the three-electron ground state a doublet from roughly 10 to 170 mT. The direct step to the singlet is then allowed, with $W\approx0.08$. The quartet, and with it the blockade, returns around 184 mT, where one flux quantum $h/e$ threads the square. A well-aligned in-plane field largely avoids this orbital effect, but at 0.3 T a tilt of 5° out of the plane is enough to turn the quartet into a doublet. A strong in-plane field can also change the ground states through the Zeeman energy.

Fields that differ from dot to dot do mix spins. The admixed amplitude is linear in the field differences, so $W$ is quadratic. For one random set of nuclear fields of 5 mT rms scale, with $|g|=0.44$, $W=2.5\times10^{-6}$, and halving the fields reduces it by a factor of 4.00. The direct step then adds $0.0120\times\tfrac45\times\tfrac12\times2.5\times10^{-6}\approx1.2\times10^{-8}\,e^2/h$, or 0.3% of the blocked peak at 20 mK. Most other random sets of the same rms scale give $W$ between about $3\times10^{-7}$ and $2\times10^{-5}$, so this leakage varies widely. Spin-orbit rotation of 0.06 rad per hop, from a 150 nm pitch and a rough 5 µm spin-orbit length, gives only $W\approx2\times10^{-9}$. This value holds at zero magnetic field, where it varies roughly as the inverse fourth power of the spin-orbit length and reaches about $10^{-6}$ at 1 µm. Combined with an in-plane field, spin-orbit coupling mixes the spins far more strongly. At 5 µm, $W\approx2\times10^{-7}$ at 20 mT, and $W\approx3\times10^{-5}$ from the lowest quartet state at 0.3 T, both falling only about as the inverse square of the length.

Higher-order tunnelling is another route: an electron crosses from one lead to the other through a virtual dot state, and the dot keeps its charge. Starting from the singlet, the virtual state can be the three-electron doublet, at energy $\Delta=8.49$ µeV. With overlap factors omitted, the scale $(\hbar\gamma/\Delta)^2$ is $6\times10^{-7}\,e^2/h$, which is the cotunnelling value in the output. The amplitude contains the overlap 0.298 twice, so the conductance of this path is smaller by $0.298^4\approx0.008$, or about $5\times10^{-9}\,e^2/h$ per spin while the dot is in the singlet. The singlet has probability $1/5$ at degeneracy, which leaves about $1\times10^{-9}\,e^2/h$. Adding the other virtual states, both lead spins and the quartet starting states brings the total to between 0.3 and 0.4% of the blocked peak at 20 mK. This contribution does not share the activated decrease on cooling.

Q. How far should I trust these numbers for a real array?

A. Trust the selection rule further than the conductance. The parameters are rough values for gate-defined GaAs dots, with the hopping chosen large and the temperature low so that the spin gaps exceed $k_BT$. At $t=20$ µeV and the same $U$, the exchange scale $4t^2/U$ is about 0.5 µeV. The four-electron triplet would then be thermally accessible at 20 mK, and the suppression would largely disappear.

Real dots also repel their neighbours. A neighbour repulsion of 0.3 meV lowers the three-electron gap from 8.5 to 5.9 µeV. With unchanged overlaps, the doublet path at 20 mK grows by $e^{2.63/1.72}\approx4.6$. The one-orbital assumption is weaker still: for a rough confinement length of 25 nm the orbital spacing is 1.8 meV, less than $U$. Higher orbitals can therefore shift the gaps and even change the ground-state spins. Leads on different dots would change the conductance formula. None of these changes permits a direct step between states of definite spin that differ by more than one half. The numerical output below lists most of the computed values.

## Values computed for the example and the checks

```
U = 3.00 meV, tx = 105 ueV, ty = 95 ueV
site energies (ueV): [ 0.  2.  1. -1.]
temperature = 20 mK, kT = 1.723 ueV
gamma = 1.0e+07 1/s, hbar*gamma = 0.00658 ueV
largest spin-forbidden matrix element = 2.6e-15
lead decay test: exact 0.3673, rule 0.3679
step: S -> S', addition energy (meV), strength W
 0->1: 0.0 -> 0.5, -0.1995, 5.021e-01
 1->2: 0.5 -> 0.0, -0.0950, 1.962e-01
 2->3: 0.0 -> 1.5, 0.0960, 6.314e-29
 3->4: 1.5 -> 0.0, 0.1606, 1.865e-29
 4->5: 0.0 -> 1.5, 2.8404, 1.433e-26
 5->6: 1.5 -> 0.0, 2.9050, 4.395e-27
 6->7: 0.0 -> 0.5, 3.0960, 3.913e-01
 7->8: 0.5 -> 0.0, 3.2005, 2.489e-01
overlap M=1/2 + down -> singlet: sum of |terms| = 0.3620
 net overlap = 4.6e-15
 same from lowest S=1/2 state = 0.2984
quartet -> triplet squared overlaps: M, up, down
 +1.5: 0.00000, 0.08051
 +0.5: 0.02684, 0.05367
 -0.5: 0.05367, 0.02684
 -1.5: 0.08051, 0.00000
reduced strength w = 0.10734
N=3 gap E(1/2)-E(3/2) = 8.488 ueV = 98.5 mK
N=4 gap E(1)-E(0) = 13.133 ueV = 152.4 mK
N=3 spin crossing at U = 2.038 meV
G at degeneracy: formula 4.3799e-06, master 4.3798e-06 e2/h
activation energy (8-10 mK) = 8.581 ueV
control U = 1.00 meV: S3 = 0.5, W = 0.1125
3->4 peak, 20 mK: blocked 4.380e-06, control 4.649e-04 e2/h
 ratio control/blocked = 106.1
3->4 peak, 100 mK: blocked 1.191e-04, control 1.656e-04 e2/h
0->1 peak, 20 mK = 1.033e-03 e2/h
W in uniform 20 mT field = 1.9e-29
nuclear field 5 mT rms, |g| = 0.44: 0.127 ueV
 W = 2.515e-06, W(full)/W(half field) = 4.000
 blocked peak with nuclear fields = 4.392e-06 e2/h
spin-orbit: pitch 150 nm, length 5000 nm, angle 0.060 rad
 W = 1.808e-09
neighbour repulsion 0.3 meV: gaps N=3 5.86, N=4 14.50 ueV
orbital spacing (mass 0.067, length 25 nm) = 1.82 meV
cotunnelling, order of magnitude = 6.0e-07 e2/h
```
